# Dechannelling width of a screw dislocation from lattice-plane curvature: a numerical check

```python
"""Dechannelling of planar-channelled ions by a screw dislocation.

Result under test: the curvature criterion gives the full width
    width = 2*sqrt(2*C*E*b/F_c),   C = 3*sqrt(3)/(16*pi),
E ion energy, b Burgers vector (normal to the channel planes), F_c restoring
force at the closest allowed approach to a plane. The beam is perpendicular to
the dislocation line and passes it at distance p. Trajectories are integrated
in the laboratory frame from plane positions alone, without using curvature.
An ion counts as lost once it first passes the closest allowed approach, even
if it would end up channelled in a neighbouring channel. The trajectory widths
are therefore first-crossing widths and overstate lasting dechannelling.
Lengths are in nm, energies in eV, forces in eV/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# Inputs: rough typical values for helium in silicon
energy0 = 2.0e6
z_ion, z_atom = 2, 14
lattice = 0.5431
c11, c12, c44 = 166.0, 64.0, 80.0       # GPa
vibration = 0.008                       # one-dimensional rms amplitude
stopping = 250.0                        # eV/nm, random direction
line_density_cm2 = 1.0e9
depth = 500.0

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
screening = (0.5 * (3 * np.pi / 4) ** (2 / 3) * bohr
             / np.sqrt(z_ion ** (2 / 3) + z_atom ** (2 / 3)))
atom_density = 8 / lattice ** 3
spacing = lattice / (2 * np.sqrt(2))
burgers0 = lattice / np.sqrt(2)
core2 = 3 * screening ** 2
plane_force = 2 * np.pi * z_ion * z_atom * coulomb * atom_density * spacing
x_limit = spacing / 2 - screening
C = 3 * np.sqrt(3) / (16 * np.pi)


def plane_potential(y):
    return plane_force * (np.sqrt(y * y + core2) - y)


def channel_potential(xi):
    return plane_potential(spacing / 2 - xi) + plane_potential(spacing / 2 + xi)


def force(xi, half=spacing / 2):
    """Signed force of a symmetric pair of planes at distance half."""
    near, far = half - xi, half + xi
    return plane_force * (near / np.sqrt(near * near + core2)
                          - far / np.sqrt(far * far + core2))


# Planar average of the atomic potential, and force as its gradient
for y in (0.01, 0.03, 0.09):
    def ring(t):
        radius = np.sqrt(y * y + (screening * t) ** 2)
        atom = z_ion * z_atom * coulomb * (1 / radius
                                           - 1 / np.sqrt(radius ** 2 + core2))
        return 2 * np.pi * screening ** 2 * t * atom
    average = atom_density * spacing * quad(ring, 0, np.inf, limit=300)[0]
    assert abs(average / plane_potential(y) - 1) < 1e-5
for xi in (0.02, 0.05, x_limit):
    slope = (channel_potential(xi + 1e-6) - channel_potential(xi - 1e-6)) / 2e-6
    assert abs(-slope / force(xi) - 1) < 1e-5

force_c = -force(x_limit)
barrier = channel_potential(x_limit) - channel_potential(0.0)
stiffness = -force(1e-6) / 1e-6


def formula_offset(energy, burgers, limit_force=force_c):
    return np.sqrt(2 * C * energy * burgers / limit_force)


def wavelength(energy):
    return 2 * np.pi * np.sqrt(2 * energy / stiffness)


# Peak curvature from second differences of the displacement field
for p in (5.0, 12.0, 40.0):
    s = np.linspace(0, 4 * p, 4001)
    h = s[1]
    u = burgers0 / (2 * np.pi) * np.arctan2(p, s)
    bend = np.abs(u[2:] - 2 * u[1:-1] + u[:-2]) / h ** 2
    assert abs(bend.max() * p * p / burgers0 / C - 1) < 1e-4
    assert abs(s[1:-1][bend.argmax()] / p - 1 / np.sqrt(3)) < 3e-3
angle = np.linspace(0.05, 3.1, 2000)
r, h = 10.0, 0.01
sx, py = r * np.cos(angle), r * np.sin(angle)
bend = (np.arctan2(py, sx + h) - 2 * np.arctan2(py, sx)
        + np.arctan2(py, sx - h)) * burgers0 / (2 * np.pi * h * h)
assert np.allclose(bend, burgers0 * np.sin(2 * angle) / (2 * np.pi * r * r),
                   atol=1e-7)


def largest_excursion(energy, plane_shift, s, n_steps, step, start):
    """Leapfrog in the laboratory frame; largest distance from channel centre."""
    shift = plane_shift(s)
    x = shift + start
    v = (shift - plane_shift(s - step)) / step
    largest = np.abs(x - shift)
    for _ in range(n_steps):
        v = v + step * force(x - shift) / (2 * energy)
        x = x + step * v
        s = s + step
        shift = plane_shift(s)
        largest = np.maximum(largest, np.abs(x - shift))
    return largest


def critical_offset(energy, burgers, offsets, step):
    """Outermost p at which an initially centred ion passes x_limit."""
    reach = 12 * offsets.max()

    def planes(s):
        return burgers / (2 * np.pi) * np.arctan2(offsets, s)
    lost = largest_excursion(energy, planes, -reach, int(2 * reach / step),
                             step, 0.0) > x_limit
    outer = offsets[lost].max()
    assert outer < offsets.max()
    return outer, lost[offsets <= outer].mean()


# Suddenly bent channel: energy balance sets the threshold
relative = np.linspace(0.1, 1.1, 1001)
kappa = relative * force_c / (2 * energy0)
lost = largest_excursion(energy0,
                         lambda s: 0.5 * kappa * np.maximum(s, 0.0) ** 2,
                         0.0, 1600, 0.25, 0.0) > x_limit
sudden_measured = relative[lost].min()
sudden_formula = barrier / (x_limit * force_c)
assert abs(sudden_measured / sudden_formula - 1) < 0.02

# Energy law on one common grid of offsets
grid = np.arange(4.0, 120.0, 0.1)
energies = [0.5e6, 2.0e6, 8.0e6]
found = [critical_offset(e, burgers0, grid, 0.5) for e in energies]
centred = [f[0] for f in found]
assert abs(centred[1] / centred[0] / 2 - 1) < 0.02
assert abs(centred[2] / centred[1] / 2 - 1) < 0.02

# Dependence on b, and the slow-bend limit at very large b
double_b = critical_offset(energy0, 2 * burgers0, grid, 0.5)[0]
local_exponent = np.log(double_b / centred[1]) / np.log(2)
p100 = formula_offset(energy0, 100 * burgers0)
ratio100 = critical_offset(energy0, 100 * burgers0,
                           p100 * np.linspace(0.7, 3, 461), 1.0)[0] / p100
p_big = formula_offset(energy0, 1e5 * burgers0)
ratio_big = critical_offset(energy0, 1e5 * burgers0,
                            p_big * np.linspace(0.8, 1.2, 81), 2.0)[0] / p_big
assert abs(ratio_big - 1) < 0.05


def beam_width(energy, step):
    """First-crossing width averaged over entry position and oscillation phase.

    The entry grid is coarse: it misses a weak loss tail at large p, and the
    width comes out several per cent too low.
    """
    scale = np.sqrt(energy / energy0)
    dp = 2.0 * scale
    p = ((np.arange(120) + 0.5) * dp)[:, None, None]
    entry = (x_limit * (np.arange(-15, 15) + 0.5) / 15)[None, :, None]
    wave = wavelength(energy)
    reach = 5 * p.max()
    s = -reach - (np.arange(8) / 8 * wave)[None, None, :]

    def planes(pos):
        return burgers0 / (2 * np.pi) * np.arctan2(p, pos)
    lost = largest_excursion(energy, planes, s, int((2 * reach + wave) / step),
                             step, entry) > x_limit
    chance = lost.mean(axis=(1, 2))
    return 2 * dp * chance.sum(), chance[-1], p.max() + dp / 2


beam, tail, cut = beam_width(energy0, 1.0)
beam_low = beam_width(0.5e6, 0.7)[0]
assert abs(beam / beam_low / 2 - 1) < 0.03

# Random parallel lines: uncovered fraction against the exponential law
p_c = formula_offset(energy0, burgers0)
width = 2 * p_c
line_density = line_density_cm2 * 1e-14
rng = np.random.default_rng(7)
side = 4.0e7
lines = np.sort(rng.uniform(0, side, int(line_density * depth * side)))
open_part = np.maximum(np.diff(lines) - width, 0).sum() / side
survival = np.exp(-line_density * width * depth)
assert abs(open_part - survival) < 0.005

# Elastic anisotropy: equilibrium of the stretched screw field
c_soft = (c11 - c12) / 2
aniso = c44 / c_soft


def imbalance(stretch):
    def f(s, p):
        return np.arctan2(stretch * p, s)
    s, p, h = 7.0, 9.0, 0.01
    second_s = (f(s + h, p) - 2 * f(s, p) + f(s - h, p)) / h ** 2
    second_p = (f(s, p + h) - 2 * f(s, p) + f(s, p - h)) / h ** 2
    return abs(c44 * second_s + c_soft * second_p) / abs(c44 * second_s)


assert imbalance(np.sqrt(aniso)) < 1e-4 < imbalance(1.0)
s = np.linspace(0, 80, 8001)
u = burgers0 / (2 * np.pi) * np.arctan2(np.sqrt(aniso) * p_c, s)
peak = np.abs(np.diff(u, 2)).max() / s[1] ** 2
aniso_factor = np.sqrt(peak * 2 * energy0 / force_c)
assert abs(aniso_factor * np.sqrt(aniso) - 1) < 1e-3

# Other neglected effects
thermal_force = -force(spacing / 2 - np.hypot(screening, vibration))
thermal_factor = np.sqrt(force_c / thermal_force)
far_share = -force(x_limit, 1.5 * spacing) / force_c
loss_factor = np.sqrt(1 - stopping * depth / energy0)
rest = const.physical_constants["alpha particle mass"][0] * const.c ** 2 / const.e
pv = energy0 * (energy0 + 2 * rest) / (energy0 + rest)
one_plane = np.sqrt(3 * np.sqrt(3) * energy0 * burgers0
                    / (2 * np.pi ** 2 * z_ion * z_atom * coulomb
                       * atom_density * spacing))
assert abs(one_plane / width - 1) < 0.05   # the far plane is a small correction


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Ion energy", energy0 / 1e6, "MeV")
show("Lattice parameter", lattice, "nm")
show("Plane spacing d", spacing, "nm")
show("Burgers vector b", burgers0, "nm")
show("Atomic density N", atom_density, "nm^-3")
show("Coulomb constant e^2", coulomb, "eV nm")
show("Screening length a", screening, "nm")
show("Largest allowed excursion x_c", x_limit, "nm")
show("Curvature constant C", C)
show("One-plane force at y=a", plane_force / 2, "eV/nm")
show("Critical force F_c, two planes", force_c, "eV/nm")
show("Barrier U_c", barrier, "eV")
show("Critical radius 2E/F_c", 2 * energy0 / force_c / 1000, "um")
show("Critical offset p_c", p_c, "nm")
show("Width, curvature criterion", width, "nm")
show("Width, one-plane closed form", one_plane, "nm")
show("Oscillation wavelength, small amplitude", wavelength(energy0), "nm")
show("Wavelength/(2 pi)", wavelength(energy0) / (2 * np.pi), "nm")
show("Largest plane tilt at p_c", 1e3 * burgers0 / (2 * np.pi * p_c), "mrad")
show("Critical angle sqrt(U_c/E)", 1e3 * np.sqrt(barrier / energy0), "mrad")
show("Offset from tilt criterion",
     burgers0 / (2 * np.pi * np.sqrt(barrier / energy0)), "nm")
show("Sudden/slow threshold, energy balance", sudden_formula)
show("Sudden/slow threshold, trajectories", sudden_measured)
for e, value in zip(energies, centred):
    show(f"Centred-ion critical offset at {e / 1e6:g} MeV", value, "nm")
show("Share passing x_c at least once inside that offset, 2 MeV", found[1][1])
show("Centred-ion width, 2 MeV", 2 * centred[1], "nm")
show("Centred offset / curvature formula, b", centred[1] / p_c)
show("Centred-ion critical offset, 2b", double_b, "nm")
show("Local exponent of b, from b to 2b", local_exponent)
show("Offset / curvature formula, 100 b", ratio100)
show("Offset / curvature formula, 100000 b", ratio_big)
show("Beam-averaged width, 2 MeV", beam, "nm")
show("Beam-averaged width, 0.5 MeV", beam_low, "nm")
show("Beam average / curvature formula", beam / width)
show("Offset cut-off in beam average, 2 MeV", cut, "nm")
show("Sampled loss share at the cut-off, coarse entry grid", tail)
show("Dislocation density", line_density_cm2, "cm^-2", ".1e")
show("Mean line spacing", 1 / np.sqrt(line_density), "nm")
show("Depth", depth, "nm")
show("Dechannelled fraction, curvature width", 1 - survival)
show("Dechannelled fraction, random-line count", 1 - open_part)
show("Dechannelled fraction, beam-averaged width",
     1 - np.exp(-line_density * beam * depth))
show("Elastic constants c11, c12, c44 in GPa: first", c11, "GPa")
show("Elastic constant c12", c12, "GPa")
show("Elastic constant c44", c44, "GPa")
show("Anisotropy ratio", aniso)
show("Width factor, elastic anisotropy", aniso_factor)
show("Vibration amplitude", vibration, "nm")
show("Width factor, thermal vibration", thermal_factor)
show("Force share of next plane pair", far_share)
show("Stopping power", stopping, "eV/nm")
show("Width factor at depth, energy loss", loss_factor)
show("Relativistic change of 2E", pv / (2 * energy0) - 1, "", ".2e")
print("checks complete")
```

It prints:

```
Ion energy: 2 MeV
Lattice parameter: 0.5431 nm
Plane spacing d: 0.192 nm
Burgers vector b: 0.384 nm
Atomic density N: 49.94 nm^-3
Coulomb constant e^2: 1.44 eV nm
Screening length a: 0.01723 nm
Largest allowed excursion x_c: 0.07878 nm
Curvature constant C: 0.1034
One-plane force at y=a: 1215 eV/nm
Critical force F_c, two planes: 1180 eV/nm
Barrier U_c: 25.98 eV
Critical radius 2E/F_c: 3.39 um
Critical offset p_c: 11.6 nm
Width, curvature criterion: 23.2 nm
Width, one-plane closed form: 22.87 nm
Oscillation wavelength, small amplitude: 192.6 nm
Wavelength/(2 pi): 30.65 nm
Largest plane tilt at p_c: 5.269 mrad
Critical angle sqrt(U_c/E): 3.604 mrad
Offset from tilt criterion: 16.96 nm
Sudden/slow threshold, energy balance: 0.2795
Sudden/slow threshold, trajectories: 0.28
Centred-ion critical offset at 0.5 MeV: 10.3 nm
Centred-ion critical offset at 2 MeV: 20.7 nm
Centred-ion critical offset at 8 MeV: 41.5 nm
Share passing x_c at least once inside that offset, 2 MeV: 1
Centred-ion width, 2 MeV: 41.4 nm
Centred offset / curvature formula, b: 1.784
Centred-ion critical offset, 2b: 38.8 nm
Local exponent of b, from b to 2b: 0.9064
Offset / curvature formula, 100 b: 1.585
Offset / curvature formula, 100000 b: 1
Beam-averaged width, 2 MeV: 50.45 nm
Beam-averaged width, 0.5 MeV: 25.22 nm
Beam average / curvature formula: 2.174
Offset cut-off in beam average, 2 MeV: 240 nm
Sampled loss share at the cut-off, coarse entry grid: 0
Dislocation density: 1.0e+09 cm^-2
Mean line spacing: 316.2 nm
Depth: 500 nm
Dechannelled fraction, curvature width: 0.1095
Dechannelled fraction, random-line count: 0.1095
Dechannelled fraction, beam-averaged width: 0.2229
Elastic constants c11, c12, c44 in GPa: first: 166 GPa
Elastic constant c12: 64 GPa
Elastic constant c44: 80 GPa
Anisotropy ratio: 1.569
Width factor, elastic anisotropy: 0.7984
Vibration amplitude: 0.008 nm
Width factor, thermal vibration: 1.041
Force share of next plane pair: 0.01384
Stopping power: 250 eV/nm
Width factor at depth, energy loss: 0.9682
Relativistic change of 2E: -2.68e-04
checks complete
```
